# Choosing the Smoothing When Inverting Constant-Photocurrent Spectra of Amorphous Silicon: a program that tests the result

```python
# RESULT UNDER TEST
# Constant-photocurrent absorption alpha(E) of occupied gap states D(x), x = depth
# below the conduction-band edge, for a parabolic band and constant momentum element:
#     F(E) = E*alpha(E) = C * integral_0^E D(x) sqrt(E-x) dx
#     D(x) = 2/(pi C) * integral_0^x F''(E)/sqrt(x-E) dE      (exact inverse)
# Noisy data are inverted for y = ln D with a penalty on the curvature y''.
# Units: energies eV, D in cm^-3 eV^-1, alpha in cm^-1, C in cm^2 eV^(1/2).
# r = relative noise of alpha, kappa = allowed curvature of ln D in eV^-2.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, trapezoid
from scipy.linalg import solve_triangular
from scipy.optimize import brentq

rng = np.random.default_rng(7)
C = 2.0e-16
N_DEF, X_DEF, S_DEF = 1.0e16, 1.10, 0.10
N_EDGE, X_EDGE, E_TAIL = 2.0e21, 1.80, 0.045
X_FERMI, TEMP = 0.75, 300.0
KT = sc.k * TEMP / sc.e


def occupation(x):
    return 1 / (1 + np.exp((X_FERMI - x) / KT))


def gaussian(x):
    return N_DEF / (S_DEF * np.sqrt(2 * np.pi)) * np.exp(-(x - X_DEF)**2 / (2 * S_DEF**2))


def d_true(x):
    return occupation(x) * (gaussian(x) + N_EDGE * np.exp((x - X_EDGE) / E_TAIL))


GL_X, GL_W = np.polynomial.legendre.leggauss(300)


def forward(E, band=np.sqrt, low=0.0, dens=d_true):
    """E*alpha by quadrature over final energy e = low + t^2 above the band edge."""
    E = np.atleast_1d(np.asarray(E, float))
    top = np.sqrt(E - low)[:, None]
    t = top * (GL_X + 1) / 2
    e = low + t**2
    return C * np.sum(GL_W * top / 2 * 2 * t * dens(E[:, None] - e) * band(e), axis=1)


# ---- exact Abel inverse, with F'' from finite differences of the forward integral
abel_error = 0.0
for x in (1.00, 1.10, 1.25, 1.40):
    top = np.sqrt(x - 0.3)
    t = top * (GL_X + 1) / 2
    E = x - t**2
    d = 1e-3
    F2 = (forward(E + d) - 2 * forward(E) + forward(E - d)) / d**2
    rec = 2 / (np.pi * C) * np.sum(GL_W * top / 2 * 2 * F2)
    abel_error = max(abel_error, abs(rec / d_true(x) - 1))
assert abel_error < 1e-3

# ---- exponential tail: F is proportional to D
tail = lambda x: N_EDGE * np.exp((x - X_EDGE) / E_TAIL)
tail_ratio = forward(1.4, dens=tail)[0] / (C * np.sqrt(np.pi) / 2 * E_TAIL**1.5 * tail(1.4))
assert abs(tail_ratio - 1) < 1e-6


# ---- direct inversion with D constant in cells: noise amplification
def direct_noise(h, x, r):
    n = int(round(0.8 / h))
    left = 0.70 + h * np.arange(n)
    right = left + h
    gap = lambda edge: np.clip(right[:, None] - edge[None, :], 0, None)**1.5
    A = np.tril(C * 2 / 3 * (gap(left) - gap(right)))
    inverse = solve_triangular(A, np.eye(n), lower=True)
    row = int(round((x - 0.70) / h)) - 1
    return np.sqrt(np.sum((inverse[row] * r * forward(right))**2)) / d_true(x)


X_TEST = 1.20
direct_20 = direct_noise(0.02, X_TEST, 0.02)
direct_10 = direct_noise(0.01, X_TEST, 0.02)
noise_power = np.log2(direct_noise(0.00125, X_TEST, 0.02) / direct_noise(0.0025, X_TEST, 0.02))
assert abs(noise_power - 1.5) < 0.04

# ---- straight-line interpolation: exponential instability of collocation
k = np.arange(40.0)
hat_w = 4 / 15 * ((k + 1)**2.5 - 2 * k**2.5 + np.clip(k - 1, 0, None)**2.5)
hat_3 = quad(lambda s: (1 - abs(s - 3)) * np.sqrt(s), 2, 4, points=[3])[0]
assert abs(hat_w[3] / hat_3 - 1) < 1e-8
toeplitz = np.array([[hat_w[i - j] if i >= j else 0.0 for j in range(40)] for i in range(40)])
first = np.zeros(40)
first[0] = 1
response = solve_triangular(toeplitz, first, lower=True)
growth = abs(response[30] / response[29])
m = np.arange(1, 500.0)
z_zero = brentq(lambda z: np.sum(m**2.5 * z**(m - 1)), -0.9, -0.1)
assert abs(growth * abs(z_zero) - 1) < 1e-6

# ---- regularized inversion for y = ln D, linear between nodes
H = 0.02
nodes = 0.70 + H * np.arange(41)
E_data = 0.80 + H * np.arange(36)
M = len(E_data)
q_x, q_w = np.polynomial.legendre.leggauss(60)
q_top = np.sqrt(E_data - nodes[0])[:, None]
q_t = q_top * (q_x + 1) / 2
q_depth = E_data[:, None] - q_t**2
WEIGHT = C * q_w * q_top / 2 * 2 * q_t**2
HAT = np.clip(1 - np.abs(q_depth[:, :, None] - nodes) / H, 0, None)
HAT_FLAT = HAT.reshape(-1, len(nodes))
CURV = np.diff(np.eye(len(nodes)), 2, axis=0) / H**2


def model(y, jac=False):
    terms = WEIGHT * np.exp(HAT_FLAT @ y).reshape(WEIGHT.shape)
    F = terms.sum(axis=1)
    if not jac:
        return np.log(F)
    return np.log(F), (terms[:, None, :] @ HAT)[:, 0, :] / F[:, None]


def minimize(lnF, r, kappa, y):
    P = CURV / kappa
    PP = P.T @ P

    def cost(v):
        return np.sum(((lnF - model(v)) / r)**2) + np.sum((P @ v)**2)
    now = cost(y)
    for _ in range(80):
        fit, J = model(y, True)
        J = J / r
        step = np.linalg.solve(J.T @ J + PP, J.T @ ((lnF - fit) / r) - PP @ y)
        step *= min(1.0, 3.0 / np.max(np.abs(step)))
        new = cost(y + step)
        while new > now + 1e-8 * (1 + now) and np.max(np.abs(step)) > 1e-7:
            step = step / 2
            new = cost(y + step)
        y, now = y + step, new
        if np.max(np.abs(step)) < 1e-4:
            break
    return y


def start(lnF):
    return np.polyval(np.polyfit(E_data, lnF, 1), nodes) - np.log(C * 0.01)


KAPPAS = np.geomspace(20, 640, 11)


def invert(lnF, r):
    y = start(lnF)
    for kappa in KAPPAS:
        y = minimize(lnF, r, kappa, y)
        if np.sum(((lnF - model(y)) / r)**2) <= M:
            break
    return y, kappa


W_LOW, W_HIGH = 0.80, 1.25
fine = np.linspace(W_LOW, W_HIGH, 901)


def window_density(y):
    return trapezoid(np.exp(np.interp(fine, nodes, y)), fine)


lnF_true = np.log(forward(E_data))
y_true = np.log(d_true(nodes))
n_true = quad(d_true, W_LOW, W_HIGH)[0]
inside = (nodes > 0.89) & (nodes < 1.41)

# derivative matrix against finite differences
J = model(y_true, True)[1]
for j in (10, 20, 33):
    dy = np.zeros(len(nodes))
    dy[j] = 1e-5
    numeric = (model(y_true + dy) - model(y_true - dy)) / 2e-5
    assert np.max(np.abs(numeric - J[:, j])) < 1e-7

# nearly noise-free limit
y_clean = minimize(lnF_true, 1e-3, 320.0, start(lnF_true))
clean_error = np.max(np.abs(np.exp(y_clean - y_true)[inside] - 1))
assert clean_error < 0.10

# ---- noise study with the curvature chosen anew for every spectrum
LEVELS = (0.005, 0.01, 0.02, 0.05, 0.10)
SETS = 40
study = []
for r in LEVELS:
    found = [invert(lnF_true + r * rng.standard_normal(M), r) for _ in range(SETS)]
    ys = np.array([f[0] for f in found])
    dens = np.array([window_density(y) for y in ys])
    between = (nodes > 1.09) & (nodes < 1.31)
    dip = np.mean([np.any(np.diff(y[between]) < 0) for y in ys])
    err = np.sqrt(np.mean((ys - y_true)[:, inside]**2))
    study.append((r, np.median([f[1] for f in found]), err, dens.mean(), dens.std(ddof=1), dip, ys))
errors = [s[2] for s in study]
assert errors[-1] > errors[0]
assert errors[-1] / errors[0] < LEVELS[-1] / LEVELS[0]
assert abs(study[1][3] / n_true - 1) < 0.10
i_test = int(round((X_TEST - nodes[0]) / H))
ys_2 = study[2][6]
reg_error = np.sqrt(np.mean((np.exp(ys_2[:, i_test] - y_true[i_test]) - 1)**2))
assert reg_error < direct_20

# ---- linear covariance against repeated inversions, fixed curvature
R0, K0 = 0.02, study[2][1]
y_base = minimize(lnF_true, R0, K0, start(lnF_true))
J = model(y_base, True)[1] / R0
inv_h = np.linalg.inv(J.T @ J + CURV.T @ CURV / K0**2)
i_peak = int(round((X_DEF - nodes[0]) / H))
sd_linear = np.sqrt((inv_h @ J.T @ J @ inv_h)[i_peak, i_peak])
repeats = [minimize(lnF_true + R0 * rng.standard_normal(M), R0, K0, y_base)[i_peak]
           for _ in range(300)]
sd_repeat = np.std(repeats, ddof=1)
assert abs(sd_repeat / sd_linear - 1) < 0.20

# ---- neglected effects: change of the recovered window density, noise-free spectra
n_base = window_density(y_base)


def shift(F, pin=True):
    lnF = np.log(F)
    if pin:                      # spectrum rescaled to the ideal-model value at the highest energy
        lnF = lnF + lnF_true[-1] - lnF[-1]
    return 100 * (window_density(minimize(lnF, R0, K0, y_base)) / n_base - 1)


C_TAIL, BETA = 0.025, 0.5
join = C_TAIL / 2


def tailed_band(e):
    return np.where(e > join, np.sqrt(np.maximum(e, join)),
                    np.sqrt(join) * np.exp((np.minimum(e, join) - join) / C_TAIL))


def bent_band(e):
    return np.sqrt(e * (1 + BETA * e)) * (1 + 2 * BETA * e)


F_true = np.exp(lnF_true)
shift_dipole = shift(F_true * E_data**2)
shift_tail = shift(forward(E_data, tailed_band, -0.3))
shift_bent = shift(forward(E_data, bent_band))
INDEX, FILM_NM, FRINGE = 3.5, 1000.0, 0.03
hc = sc.h * sc.c / sc.e * 1e9
period = hc / (2 * INDEX * FILM_NM)
fringe_shifts = [shift(F_true * (1 + FRINGE * np.sin(2 * np.pi * E_data / period + p)), False)
                 for p in np.arange(8) * np.pi / 4]
empty = 100 * quad(lambda x: gaussian(x) * (1 - occupation(x)), 0.3, 1.8, points=[0.75, 1.1])[0] / N_DEF

# ---- report
print(f"C = {C:.1e} cm^2 eV^0.5; kT = {KT:.5f} eV at {TEMP:.0f} K; Fermi depth {X_FERMI:.2f} eV")
print(f"defects: {N_DEF:.1e} cm^-3, depth {X_DEF:.2f} eV, width {S_DEF:.2f} eV")
print(f"tail: {N_EDGE:.1e} cm^-3 eV^-1 at {X_EDGE:.2f} eV, slope {E_TAIL:.3f} eV")
print(f"data: {M} points, {E_data[0]:.2f} to {E_data[-1]:.2f} eV; nodes: {len(nodes)} from {nodes[0]:.2f} eV")
for E in (0.80, 1.00, 1.20, 1.40, 1.50):
    print(f"alpha({E:.2f} eV) = {forward(E)[0] / E:.4e} cm^-1")
print(f"exact Abel inverse, largest relative error = {abel_error:.1e}")
print(f"tail relation, computed/formula = {tail_ratio:.8f}")
print(f"direct inversion, 2 % noise, D(1.20 eV): sd = {100*direct_20:.0f} % (h = 0.02 eV)")
print(f"direct inversion, 2 % noise, D(1.20 eV): sd = {100*direct_10:.0f} % (h = 0.01 eV)")
print(f"direct inversion: noise grows as h^-{noise_power:.3f}")
print(f"straight-line collocation: zero z0 = {z_zero:.5f}, growth per step = {growth:.5f}")
print(f"regularized, 2 % noise, D(1.20 eV): rms error = {100*reg_error:.1f} %")
print(f"clean data (r = 0.001, kappa = 320 eV^-2): largest error of D, 0.90-1.40 eV = {100*clean_error:.2f} %")
print(f"true occupied density, {W_LOW:.2f}-{W_HIGH:.2f} eV = {n_true:.4e} cm^-3")
print(f"noise study, {SETS} spectra per level; kappa from {KAPPAS[0]:.0f} to {KAPPAS[-1]:.0f} eV^-2")
print("noise %, median kappa eV^-2, rms error ln D, mean density cm^-3, sd cm^-3, dip seen %")
for r, kap, err, mean, sd, dip, _ in study:
    print(f"{100*r:5.1f} {kap:7.1f} {err:8.4f} {mean:11.4e} {sd:10.2e} {100*dip:5.0f}")
print("2 % noise: depth eV, true D, geometric mean of recovered D (cm^-3 eV^-1), sd of ln D")
for x in (0.90, 1.00, 1.10, 1.20, 1.24, 1.30, 1.40):
    i = int(round((x - nodes[0]) / H))
    print(f"{x:.2f} {d_true(x):.3e} {np.exp(ys_2[:, i].mean()):.3e} {ys_2[:, i].std(ddof=1):.3f}")
print(f"sd of ln D(1.10 eV), 2 % noise, kappa = {K0:.1f} eV^-2: linear {sd_linear:.4f}, repeated {sd_repeat:.4f}")
print(f"noise-free window density at this kappa = {n_base:.4e} cm^-3")
print("change of the recovered window density (all but the fringe spectra rescaled to the ideal-model value at the highest energy):")
print(f"  constant dipole element: {shift_dipole:+.1f} %")
print(f"  conduction-band tail of {1000*C_TAIL:.0f} meV: {shift_tail:+.1f} %")
print(f"  nonparabolic band, {BETA:.1f} eV^-1: {shift_bent:+.1f} %")
print(f"  {100*FRINGE:.0f} % fringes, index {INDEX:.1f}, film {FILM_NM:.0f} nm, period {period:.3f} eV: "
      f"{min(fringe_shifts):+.1f} to {max(fringe_shifts):+.1f} %")
print(f"defects left empty at {TEMP:.0f} K = {empty:.3f} %")
print("every check passed")
```

Output:

```
C = 2.0e-16 cm^2 eV^0.5; kT = 0.02585 eV at 300 K; Fermi depth 0.75 eV
defects: 1.0e+16 cm^-3, depth 1.10 eV, width 0.10 eV
tail: 2.0e+21 cm^-3 eV^-1 at 1.80 eV, slope 0.045 eV
data: 36 points, 0.80 to 1.50 eV; nodes: 41 from 0.70 eV
alpha(0.80 eV) = 2.9744e-04 cm^-1
alpha(1.00 eV) = 6.5189e-02 cm^-1
alpha(1.20 eV) = 4.7833e-01 cm^-1
alpha(1.40 eV) = 1.1022e+00 cm^-1
alpha(1.50 eV) = 3.7063e+00 cm^-1
exact Abel inverse, largest relative error = 4.1e-05
tail relation, computed/formula = 1.00000000
direct inversion, 2 % noise, D(1.20 eV): sd = 228 % (h = 0.02 eV)
direct inversion, 2 % noise, D(1.20 eV): sd = 685 % (h = 0.01 eV)
direct inversion: noise grows as h^-1.511
straight-line collocation: zero z0 = -0.48122, growth per step = 2.07806
regularized, 2 % noise, D(1.20 eV): rms error = 4.9 %
clean data (r = 0.001, kappa = 320 eV^-2): largest error of D, 0.90-1.40 eV = 1.09 %
true occupied density, 0.80-1.25 eV = 9.7569e+15 cm^-3
noise study, 40 spectra per level; kappa from 20 to 640 eV^-2
noise %, median kappa eV^-2, rms error ln D, mean density cm^-3, sd cm^-3, dip seen %
  0.5    56.6   0.0368  9.7372e+15   2.57e+13   100
  1.0    80.0   0.0606  9.7246e+15   4.95e+13   100
  2.0    80.0   0.0892  9.7563e+15   9.17e+13   100
  5.0   113.1   0.1440  9.7253e+15   2.19e+14   100
 10.0   113.1   0.2169  9.7491e+15   3.03e+14    92
2 % noise: depth eV, true D, geometric mean of recovered D (cm^-3 eV^-1), sd of ln D
0.90 5.387e+15 5.433e+15 0.015
1.00 2.423e+16 2.448e+16 0.016
1.10 4.025e+16 3.922e+16 0.032
1.20 2.744e+16 2.788e+16 0.047
1.24 2.285e+16 2.694e+16 0.076
1.30 3.529e+16 4.018e+16 0.071
1.40 2.763e+17 2.599e+17 0.039
sd of ln D(1.10 eV), 2 % noise, kappa = 80.0 eV^-2: linear 0.0206, repeated 0.0210
noise-free window density at this kappa = 9.7297e+15 cm^-3
change of the recovered window density (all but the fringe spectra rescaled to the ideal-model value at the highest energy):
  constant dipole element: -22.1 %
  conduction-band tail of 25 meV: -25.4 %
  nonparabolic band, 0.5 eV^-1: +9.7 %
  3 % fringes, index 3.5, film 1000 nm, period 0.177 eV: -0.6 to +0.5 %
defects left empty at 300 K = 0.086 %
every check passed
```
